# Body-frame quantum defects from a molecular ion's quadrupole and polarisability: a numerical check

```python
# Result under test (Hartree atomic units): body-frame quantum defect of a
# nonpenetrating electron with angular momentum l and axial projection lam,
#   mu = {2 Q W + 6 alpha + 4 gamma W/[(2l-1)(2l+3)]} / D   at threshold,
#   W = l(l+1) - 3 lam^2,  D = l(l+1)(2l-1)(2l+1)(2l+3).
# Q: core quadrupole <sum q (3z^2-r^2)/2>; alpha: mean polarisability;
# gamma: alpha_parallel - alpha_perpendicular; E = -1/[2 (n-mu)^2].
# At finite n the polarisability terms carry the factor 1 - l(l+1)/(3 n^2).
from functools import lru_cache
from math import factorial
import numpy as np
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, jv, lpmv
from scipy.constants import physical_constants
from pyscf import gto


def defect_formula(l, lam, quad, alpha, gamma, n=np.inf):
    w = l * (l + 1) - 3 * lam**2
    d = l * (l + 1) * (2*l - 1) * (2*l + 1) * (2*l + 3)
    pol = 2 * alpha + 4 * gamma * w / (3 * (2*l - 1) * (2*l + 3))
    return (2 * quad * w + (3 - l * (l + 1) / n**2) * pol) / d


def composite_gauss(edges, order):
    t, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * t).ravel(), (half * w).ravel()


# ---------- angular integrals from associated Legendre functions ----------
COS, COS_W = np.polynomial.legendre.leggauss(40)


@lru_cache(None)
def angular(l1, l2, lam, rank):
    def normalised(l):
        p = lpmv(lam, l, COS)
        return p / np.sqrt(np.sum(COS_W * p * p))
    return np.sum(COS_W * normalised(l1) * normalised(l2)
                  * lpmv(0, rank, COS))


for l in range(1, 7):
    for lam in range(l + 1):
        diag = (l*(l+1) - 3*lam**2) / ((2*l-1) * (2*l+3))
        off = 1.5 * np.sqrt(((l+1)**2 - lam**2) * ((l+2)**2 - lam**2))
        off /= (2*l+3) * np.sqrt((2*l+1) * (2*l+5))
        assert abs(angular(l, l, lam, 2) - diag) < 1e-11
        assert abs(angular(l, l + 2, lam, 2) - off) < 1e-11

# ---------- radial integrals at threshold and at finite n ----------
X, X_W = composite_gauss(np.arange(0.0, 2001.0, 2.0), 12)


def threshold_integral(l1, l2, power):
    # f0 = sqrt(2r) J_{2l+1}(x), x = sqrt(8r), energy normalised
    r = X**2 / 8
    return np.sum(X_W * X / 4 * 2 * r**(1 - power)
                  * jv(2*l1 + 1, X) * jv(2*l2 + 1, X))


EDGES = np.concatenate(([0, .1, .2, .3, .5, .75, 1, 1.5, 2, 3, 4, 6, 8],
                        np.arange(10.0, 401.0, 5.0)))
R, R_W = composite_gauss(EDGES, 16)


def hydrogenic(n, l, r):
    x = 2 * r / n
    log_norm = 0.5 * (gammaln(n - l) - gammaln(n + l + 1)) - np.log(n)
    return (np.exp(log_norm + (l + 1) * np.log(x) - x / 2)
            * eval_genlaguerre(n - l - 1, 2*l + 1, x))


for l in (2, 3, 4, 5):
    d = l * (l + 1) * (2*l - 1) * (2*l + 1) * (2*l + 3)
    inv3 = 2 / (l * (l + 1) * (2*l + 1))
    assert abs(threshold_integral(l, l, 3) / inv3 - 1) < 1e-6
    assert abs(threshold_integral(l, l, 4) * d / 12 - 1) < 1e-6
    assert abs(threshold_integral(l, l + 2, 3)) < 1e-7
    off4 = 8 * factorial(2*l) / factorial(2*l + 5)
    assert abs(threshold_integral(l, l + 2, 4) / off4 - 1) < 1e-6
    for n in (8, 10):
        u = hydrogenic(n, l, R)
        assert abs(np.sum(R_W * u * u) - 1) < 1e-9
        assert abs(n**3 * np.sum(R_W * u*u / R**3) / inv3 - 1) < 1e-8
        expected = 4 * (3 - l * (l + 1) / n**2) / d
        assert abs(n**3 * np.sum(R_W * u*u / R**4) / expected - 1) < 1e-8
        v = hydrogenic(n, l + 2, R)
        assert abs(n**3 * np.sum(R_W * u * v / R**3)) < 1e-9
sample_r = np.array([3.0, 8.0, 15.0])
f_zero = np.sqrt(2 * sample_r) * jv(7, np.sqrt(8 * sample_r))
f_large_n = 200**1.5 * hydrogenic(200, 3, sample_r)
assert np.max(abs(f_zero - f_large_n)) < 3e-3

# ---------- one-electron H2+ core in a Gaussian basis ----------
BOND = 2.0


def core_properties(basis):
    mol = gto.M(atom=[["H", (0, 0, -BOND/2)], ["H", (0, 0, BOND/2)]],
                unit="Bohr", basis=basis, charge=1, spin=1, verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    s = mol.intor("int1e_ovlp")
    e, c = eigh(h, s)
    g = c[:, 0]
    dip = mol.intor("int1e_r")
    second = mol.intor("int1e_rr").reshape(3, 3, *s.shape)
    x2, y2, z2 = (g @ second[i, i] @ g for i in range(3))
    quad = BOND**2 / 2 - (2 * z2 - x2 - y2) / 2
    pol = [2 * np.sum((c[:, 1:].T @ dip[i] @ g)**2 / (e[1:] - e[0]))
           for i in (2, 0)]
    return mol, h, s, e[0], quad, pol[0], pol[1]


small_core = core_properties("aug-cc-pvtz")
mol, h_core, s_core, e_core, quad, a_par, a_perp = core_properties(
    "aug-cc-pvqz")
alpha, gamma = (a_par + 2 * a_perp) / 3, a_par - a_perp


def charge_response(distance, axis):
    # parts of the core energy odd and even in the sign of a unit charge
    pos = np.zeros(3)
    pos[axis] = distance
    with mol.with_rinv_origin(pos):
        rinv = mol.intor("int1e_rinv")
    nuclear = sum(1 / np.linalg.norm(pos - a) for a in mol.atom_coords())
    shift = [eigh(h_core - q * rinv, s_core, eigvals_only=True)[0]
             + q * nuclear - e_core for q in (1, -1)]
    return (shift[0] - shift[1]) / 2, (shift[0] + shift[1]) / 2


charge_test = {}
for axis, p2, pol in ((2, 1.0, a_par), (0, -0.5, a_perp)):
    near, far = charge_response(20.0, axis), charge_response(40.0, axis)
    q_near = 20.0**3 * (near[0] - 1/20.0)
    q_far = 40.0**3 * (far[0] - 1/40.0)
    q_fit = (4 * q_far - q_near) / 3 / p2
    a_fit = -2 * (4 * 40.0**4 * far[1] - 20.0**4 * near[1]) / 3
    charge_test[axis] = (q_fit, a_fit)
    assert abs(q_fit / quad - 1) < 2e-3
    assert abs(a_fit / pol - 1) < 5e-3
    if axis == 2:
        hexadecapole = 20.0**5 * (near[0] - 1/20.0 - quad / 20.0**3)

# ---------- coupled-channel bound states in a Laguerre basis ----------
KAPPA, SIZE = 0.4, 50


@lru_cache(None)
def radial_basis(l):
    x, a = 2 * KAPPA * R, 2*l + 2
    u, du = [], []
    for k in range(SIZE):
        log_norm = 0.5 * (gammaln(k + 1) - gammaln(k + a + 1)
                          + np.log(2 * KAPPA))
        envelope = np.exp(log_norm + (l + 1) * np.log(x) - x / 2)
        lag = eval_genlaguerre(k, a, x)
        dlag = -eval_genlaguerre(k - 1, a + 1, x) if k else 0 * x
        u.append(envelope * lag)
        du.append(2 * KAPPA * envelope * (((l+1)/x - 0.5) * lag + dlag))
    u, du = np.array(u), np.array(du)
    assert np.max(abs((u * R_W) @ u.T - np.eye(SIZE))) < 1e-9
    h0 = (du * R_W) @ du.T / 2
    h0 += (u * (R_W * (l * (l + 1) / (2 * R**2) - 1 / R))) @ u.T
    return u, h0


def coupled_defect(n, l, lam, multipoles, mixing=True):
    # multipoles: {rank: radial factor of P_rank added to -1/r}
    channels = list(range(lam + (l - lam) % 2, 9, 2)) if mixing else [l]
    ham = np.zeros((SIZE * len(channels),) * 2)
    for i, l1 in enumerate(channels):
        u1, h0 = radial_basis(l1)
        for j, l2 in enumerate(channels[:i + 1]):
            u2 = radial_basis(l2)[0]
            pot = sum(angular(l1, l2, lam, rank) * v
                      for rank, v in multipoles.items())
            block = (u1 * (R_W * pot)) @ u2.T
            if i == j:
                block = block + h0
            rows = slice(i * SIZE, (i + 1) * SIZE)
            cols = slice(j * SIZE, (j + 1) * SIZE)
            ham[rows, cols] = block
            ham[cols, rows] = block.T
    energy, vec = eigh(ham)
    place = channels.index(l)
    weight = np.sum(vec[place*SIZE:(place+1)*SIZE]**2, axis=0)
    n_star = 1 / np.sqrt(2 * np.maximum(-energy, 1e-8))
    weight[abs(n_star - n) > 0.5] = 0
    best = np.argmax(weight)
    assert weight[best] > 0.5
    return n - n_star[best]


def long_range(scale, radius):
    damp = -np.expm1(-(R / radius)**6)
    return {0: -scale * damp * alpha / (2 * R**4),
            2: -scale * damp * (quad / R**3 + gamma / (3 * R**4))}


def two_half_charges(a):
    # charges 1/2 at z = +a and -a: total charge 1, quadrupole a^2
    low, high = np.minimum(R, a), np.maximum(R, a)
    parts = {rank: -low**rank / high**(rank + 1) for rank in (0, 2, 4, 6)}
    parts[0] = parts[0] + 1 / R
    return parts


N_TEST = 6
two_centre, weak_slope = [], []
for lam in range(4):
    s1 = coupled_defect(N_TEST, 3, lam, two_half_charges(0.2)) / 0.04
    s2 = coupled_defect(N_TEST, 3, lam, two_half_charges(0.3)) / 0.09
    two_centre.append((0.09 * s1 - 0.04 * s2) / 0.05)
    assert abs(two_centre[-1] - defect_formula(3, lam, 1, 0, 0)) < 5e-5
    step = 0.01
    plus = coupled_defect(N_TEST, 3, lam, long_range(step, 0.5))
    minus = coupled_defect(N_TEST, 3, lam, long_range(-step, 0.5))
    weak_slope.append((plus - minus) / (2 * step))
    expected = defect_formula(3, lam, quad, alpha, gamma, N_TEST)
    assert abs(weak_slope[-1] - expected) < 3e-5
mean_slope = (weak_slope[0] + 2 * sum(weak_slope[1:])) / 7
mean_expected = 2 * alpha * (3 - 12 / N_TEST**2) / 3780
assert abs(mean_slope - mean_expected) < 2e-5

comparison, largest_gap = [], {}
for l in (3, 4):
    gaps, firsts = [], []
    for lam in range(l + 1):
        first = defect_formula(l, lam, quad, alpha, gamma, N_TEST)
        full = coupled_defect(N_TEST, l, lam, long_range(1, 2.0))
        single = coupled_defect(N_TEST, l, lam, long_range(1, 2.0), False)
        wider = coupled_defect(N_TEST, l, lam, long_range(1, 2.5))
        comparison.append((l, lam, first, single, full, wider))
        gaps.append(abs(full - first))
        firsts.append(abs(first))
    largest_gap[l] = max(gaps)
    assert max(gaps) < 0.1 * max(firsts)
assert largest_gap[4] < largest_gap[3]

# ---------- printed results ----------
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
print(f"H2+ internuclear distance: {BOND:.1f} bohr")
print(f"H2+ total energy, aug-cc-pVQZ: {e_core + 1/BOND:.6f} hartree")
print(f"Q: {quad:.4f} a.u. (aug-cc-pVTZ {small_core[4]:.4f})")
print(f"alpha_par: {a_par:.4f} a.u. (aug-cc-pVTZ {small_core[5]:.4f})")
print(f"alpha_perp: {a_perp:.4f} a.u. (aug-cc-pVTZ {small_core[6]:.4f})")
print(f"alpha: {alpha:.4f} a.u.; gamma: {gamma:.4f} a.u.")
for axis, name in ((2, "axial"), (0, "perpendicular")):
    print(f"point charge, {name}: Q {charge_test[axis][0]:.4f}, "
          f"polarisability {charge_test[axis][1]:.4f} a.u.")
print("threshold defects: l lam | Q term, alpha term, gamma term, total")
for l in (3, 4):
    for lam in range(l + 1):
        parts = [defect_formula(l, lam, *p) for p in
                 ((quad, 0, 0), (0, alpha, 0), (0, 0, gamma))]
        print(f"  {l} {lam} | " + " ".join(f"{p:.6f}" for p in parts)
              + f" {sum(parts):.6f}")
print("n=10 f series: lam | defect, first-order shift -mu/n^3 in cm^-1")
for lam in range(4):
    mu = defect_formula(3, lam, quad, alpha, gamma, 10)
    print(f"  {lam} | {mu:.6f} {-mu / 1000 * to_cm:.4f}")
print("f, two half charges: lam | defect/Q numerical, formula")
for lam in range(4):
    print(f"  {lam} | {two_centre[lam]:.6f} "
          f"{defect_formula(3, lam, 1, 0, 0):.6f}")
print("f, n=6, weak coupling: lam | slope numerical, formula")
for lam in range(4):
    print(f"  {lam} | {weak_slope[lam]:.6f} "
          f"{defect_formula(3, lam, quad, alpha, gamma, N_TEST):.6f}")
print(f"mean f slope: {mean_slope:.6f}; alpha alone: {mean_expected:.6f}")
print("n=6, full strength: l lam | first order, no l mixing, coupled "
      "(damping 2.0 bohr), coupled (2.5 bohr)")
for l, lam, *values in comparison:
    print(f"  {l} {lam} | " + " ".join(f"{v:.6f}" for v in values))
off_defect = gamma / 3 * angular(3, 5, 0, 2) * threshold_integral(3, 5, 4)
print(f"off-diagonal f-h defect, lam=0: {off_defect:.3e}")
print(f"H2+ hexadecapole from charge at 20 bohr: {hexadecapole:.3f} a.u.")
for l in (3, 4):
    extra = hexadecapole * angular(l, l, 0, 4) * threshold_integral(l, l, 5)
    print(f"omitted hexadecapole defect, l={l} lam=0: {extra:.2e}")
print("PASS")
```

Printed output:

```
H2+ internuclear distance: 2.0 bohr
H2+ total energy, aug-cc-pVQZ: -0.602535 hartree
Q: 1.5307 a.u. (aug-cc-pVTZ 1.5316)
alpha_par: 5.0793 a.u. (aug-cc-pVTZ 5.0787)
alpha_perp: 1.7521 a.u. (aug-cc-pVTZ 1.7451)
alpha: 2.8612 a.u.; gamma: 3.3272 a.u.
point charge, axial: Q 1.5308, polarisability 5.0792 a.u.
point charge, perpendicular: Q 1.5307, polarisability 1.7521 a.u.
threshold defects: l lam | Q term, alpha term, gamma term, total
  3 0 | 0.009719 0.004542 0.000939 0.015200
  3 1 | 0.007289 0.004542 0.000704 0.012535
  3 2 | 0.000000 0.004542 0.000000 0.004542
  3 3 | -0.012149 0.004542 -0.001174 -0.008781
  4 0 | 0.004418 0.001239 0.000249 0.005906
  4 1 | 0.003755 0.001239 0.000212 0.005206
  4 2 | 0.001767 0.001239 0.000100 0.003105
  4 3 | -0.001546 0.001239 -0.000087 -0.000395
  4 4 | -0.006185 0.001239 -0.000349 -0.005295
n=10 f series: lam | defect, first-order shift -mu/n^3 in cm^-1
  0 | 0.014980 -3.2878
  1 | 0.012325 -2.7051
  2 | 0.004360 -0.9569
  3 | -0.008916 1.9567
f, two half charges: lam | defect/Q numerical, formula
  0 | 0.006349 0.006349
  1 | 0.004762 0.004762
  2 | -0.000000 0.000000
  3 | -0.007936 -0.007937
f, n=6, weak coupling: lam | slope numerical, formula
  0 | 0.014589 0.014591
  1 | 0.011948 0.011952
  2 | 0.004037 0.004037
  3 | -0.009155 -0.009155
mean f slope: 0.004035; alpha alone: 0.004037
n=6, full strength: l lam | first order, no l mixing, coupled (damping 2.0 bohr), coupled (2.5 bohr)
  3 0 | 0.014591 0.014900 0.014680 0.014572
  3 1 | 0.011952 0.012165 0.012033 0.012377
  3 2 | 0.004037 0.004063 0.004145 0.004106
  3 3 | -0.009155 -0.009105 -0.009070 -0.009068
  4 0 | 0.005630 0.005662 0.005636 0.005640
  4 1 | 0.004937 0.004962 0.004944 0.004944
  4 2 | 0.002858 0.002867 0.002866 0.002866
  4 3 | -0.000608 -0.000608 -0.000597 -0.000597
  4 4 | -0.005460 -0.005441 -0.005437 -0.005437
off-diagonal f-h defect, lam=0: 6.079e-05
H2+ hexadecapole from charge at 20 bohr: 1.616 a.u.
omitted hexadecapole defect, l=3 lam=0: 1.55e-04
omitted hexadecapole defect, l=4 lam=0: 2.10e-05
PASS
```
